# Two-frequency charge pumping through a leaky oxide with duty-cycle error: a numerical check

```python
"""Two-frequency charge pumping through a leaky oxide.
Result under test, for a trapezoidal gate pulse with fixed levels and edges:
 (I2-I1)/(f2-f1) = Q + te*(Imean-(IH+IL)/2) + (D2-D1)*(IH-IL)/(f2-f1)
Q: pumped charge per cycle; f: frequency; D: duty at half amplitude;
te: rise plus fall time; IH, IL: static well leakage at high and low level;
Imean: leakage averaged over voltage between the levels.
Well-terminal electron flow into the device is counted positive.
Lengths are in cm, energies in eV, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

# Rough typical parameters of a p-channel Si transistor with a p+ gate
q = const.e
temperature = 300.0
kT = const.k * temperature / q
gap, n_i, donors, N_c = 1.12, 1.0e10, 5.0e17, 2.8e19
oxide_nm = 1.7
width_um, length_um = 10.0, 1.0
area = width_um * length_um * 1e-8
trap_density = 1.0e11            # per cm2 per eV
capture = 1.0e-15 * 1.0e7        # cross section times thermal speed, cm3/s
barrier, oxide_mass, attempt_rate = 3.1, 0.42, 1.0e13
v_low, v_high = -0.8, 1.9
edge = 10e-9
f1, f2 = 1.0e6, 2.0e6
duty, duty_shift, pulse_width = 0.50, 0.01, 250e-9

eps_si = 11.7 * const.epsilon_0 / 100
c_ox = 3.9 * const.epsilon_0 / 100 / (oxide_nm * 1e-7)
phi_f = kT * np.log(donors / n_i)
v_fb = gap / 2 + phi_f
swing = v_high - v_low

# Surface potential from the Poisson equation with Boltzmann carriers
psi_table = np.linspace(-1.2, 0.35, 8001)
u = psi_table / kT
pressure = (donors * (np.expm1(u) - u)
            + n_i**2 / donors * (np.expm1(-u) + u))
vox_table = (np.sign(u) * np.sqrt(2 * eps_si * q * kT
             * np.maximum(pressure, 0)) / c_ox)
vg_table = v_fb + psi_table + vox_table
assert np.all(np.diff(vg_table) > 0)
v_t = np.interp(-2 * phi_f, psi_table, vg_table)


def oxide_voltage(vg):
    return np.interp(vg, vg_table, vox_table)


kappa_unit = np.sqrt(2 * oxide_mass * const.m_e * q) / const.hbar  # 1/m


def wkb_exponent(vox):
    return (4 / 3 * kappa_unit * oxide_nm * 1e-9
            * (barrier**1.5 - (barrier - vox)**1.5) / vox)


def leak_from_vox(vox):
    x = np.maximum(vox, 1e-6)
    value = area * c_ox * x * attempt_rate * np.exp(-wkb_exponent(x))
    return np.where(vox > 0, value, 0.0)


def leak(vg):
    return leak_from_vox(oxide_voltage(vg))


def pulse_average(law, f, d, rise, fall, top=v_high, samples=200000):
    """Time average by sampling the waveform; also the measured duty."""
    period = 1 / f
    high_time = d * period - (rise + fall) / 2
    assert high_time > 0 and period - high_time - rise - fall > 0
    corners = np.array([0, rise, rise + high_time,
                        rise + high_time + fall, period])
    t = (np.arange(samples) + 0.5) * period / samples
    v = np.interp(t, corners, [v_low, top, top, v_low, v_low])
    return np.mean(law(v)), np.mean(v > (v_low + top) / 2)


# Trap kinetics: each trap level relaxes to the Fermi occupation
levels = np.linspace(-gap / 2, gap / 2, 225)    # measured from midgap
level_step = levels[1] - levels[0]


def pumped_charge(f, d, edge_time, n=3000):
    """Net well electrons captured by traps in one periodic cycle, in C."""
    period = 1 / f
    high_time = d * period - edge_time
    low_time = period - high_time - 2 * edge_time
    assert min(high_time, low_time) > 0
    s = (np.arange(n) + 0.5) / n
    v = np.concatenate([v_low + swing * s, [v_high],
                        v_high - swing * s, [v_low]])
    h = np.concatenate([np.full(n, edge_time / n), [high_time],
                        np.full(n, edge_time / n), [low_time]])
    psi = np.interp(v, vg_table, psi_table)
    electrons = donors * np.exp(psi / kT)
    holes = n_i**2 / electrons
    rate_e = capture * (electrons[:, None]
                        + n_i * np.exp(levels / kT)[None, :])
    rate_h = capture * (holes[:, None]
                        + n_i * np.exp(-levels / kT)[None, :])
    total = rate_e + rate_h
    target = capture * (electrons[:, None]
                        + n_i * np.exp(-levels / kT)[None, :]) / total
    keep = np.exp(-total * h[:, None])
    share = rate_e / total
    a, b = np.ones(levels.size), np.zeros(levels.size)
    for k in range(h.size):
        a = a * keep[k]
        b = target[k] + (b - target[k]) * keep[k]
    occupation = b / (1 - a)
    captured = np.zeros(levels.size)
    for k in range(h.size):
        new = target[k] + (occupation - target[k]) * keep[k]
        captured += share[k] * (new - occupation)
        occupation = new
    return q * area * trap_density * captured.sum() * level_step


# Tunnelling exponent against direct quadrature of the decay constant
vox_high, vox_low = oxide_voltage(v_high), oxide_voltage(v_low)
action = quad(lambda x: 2 * kappa_unit * oxide_nm * 1e-9
              * np.sqrt(barrier - vox_high * x), 0, 1)[0]
assert abs(action / wkb_exponent(vox_high) - 1) < 1e-8
assert -vox_low < gap   # gate valence electrons still face the Si gap

# General average: unequal edges and leakage at both levels
def both_end_law(v):
    return np.exp(v) + 0.3 * v


rise, fall, d_test = 20e-9, 60e-9, 0.37
sampled, measured_duty = pulse_average(both_end_law, f2, d_test, rise, fall)
mean_law = ((np.exp(v_high) - np.exp(v_low)) / swing
            + 0.15 * (v_high + v_low))
end_h, end_l = both_end_law(v_high), both_end_law(v_low)
formula = (d_test * end_h + (1 - d_test) * end_l
           + f2 * (rise + fall) * (mean_law - (end_h + end_l) / 2))
assert abs(measured_duty - d_test) < 2e-5
assert abs(sampled / formula - 1) < 1e-5

# Pumped charge: frequency and duty do not matter, edge time does
q_cp = pumped_charge(f1, duty, edge)
q_f2 = pumped_charge(f2, duty, edge)
q_f2_shift = pumped_charge(f2, duty + duty_shift, edge)
assert abs(q_f2 / q_cp - 1) < 1e-6
assert abs(q_f2_shift / q_cp - 1) < 1e-6
window = q_cp / (q * area * trap_density)
t_em = edge * (v_fb - v_t) / swing
window_formula = 2 * kT * (np.log(1 / (capture * n_i * t_em))
                           - np.euler_gamma)
# The estimate replaces gradual carrier capture by sharp thresholds.
assert abs(window_formula / window - 1) < 0.05
q_fast = pumped_charge(f2, duty, edge / 2)
gain = (q_fast - q_cp) / (q * area * trap_density)
gain_formula = 2 * kT * np.log(2)
# Capture thresholds themselves move slightly with ramp speed.
assert abs(gain / gain_formula - 1) < 0.15

# Simulated measurements and their subtraction
def measured_current(f, d, edge_time=edge, top=v_high, charge=q_cp):
    return f * charge + pulse_average(leak, f, d, edge_time,
                                      edge_time, top)[0]


df = f2 - f1
i1 = measured_current(f1, duty)
i2 = measured_current(f2, duty, charge=q_f2)
i2_shift = measured_current(f2, duty + duty_shift, charge=q_f2_shift)
q_equal = (i2 - i1) / df
q_shift = (i2_shift - i1) / df

nodes, weights = np.polynomial.legendre.leggauss(200)
integral = 0.0
for left, right in ((v_low, v_fb), (v_fb, v_high)):
    half = (right - left) / 2
    integral += half * np.sum(weights * leak(left + half * (nodes + 1)))
i_mean = integral / swing
i_h, i_l = float(leak(v_high)), float(leak(v_low))
edge_error = 2 * edge * (i_mean - (i_h + i_l) / 2)
duty_error = duty_shift * (i_h - i_l) / df
assert abs((q_equal - q_cp) / edge_error - 1) < 1e-3
assert abs((q_shift - q_equal) / duty_error - 1) < 1e-3

# Fixed pulse width: every pair of frequencies gives the same wrong charge
f_mid = 1.5e6
fixed = []
for f in (f1, f_mid, f2):
    d = f * pulse_width
    fixed.append(measured_current(f, d, charge=pumped_charge(f, d, edge)))
q_fixed = (fixed[2] - fixed[0]) / df
q_fixed_mid = (fixed[1] - fixed[0]) / (f_mid - f1)
intercept = fixed[0] - f1 * q_fixed
width_error = pulse_width * (i_h - i_l)
assert abs(q_fixed_mid / q_fixed - 1) < 1e-4
assert abs((q_fixed - q_cp - edge_error) / width_error - 1) < 1e-3
assert abs(intercept - i_l) < 1e-4 * fixed[0]

# Correction from a duty sweep and the static leakage curve
sweep_duty = 0.60
i_sweep = measured_current(f1, sweep_duty,
                           charge=pumped_charge(f1, sweep_duty, edge))
slope = (i_sweep - i1) / (sweep_duty - duty)
assert abs(slope / (i_h - i_l) - 1) < 1e-3
q_corrected = q_shift - duty_shift * slope / df - edge_error
assert abs(q_corrected / q_cp - 1) < 1e-3
duty_limit = 0.01 * q_cp * df / abs(i_h - i_l)
trial = measured_current(f2, duty + duty_limit, charge=q_f2)
assert abs((trial - i2) / df / (0.01 * q_cp) - 1) < 1e-2

# Edges that scale with the period: leakage cancels, pumped charge changes.
# Channel holes are assumed to follow the gate at once; with the halved edges
# some can stay behind and add to the pumped charge.
i2_scaled = measured_current(f2, duty, edge / 2, charge=q_fast)
q_scaled = (i2_scaled - i1) / df
scaled_expected = (f2 * q_fast - f1 * q_cp) / df
assert abs(q_scaled / scaled_expected - 1) < 1e-5

# Sizes of neglected effects
def fermi_integral(order, eta):
    top = max(eta, 0) + 50
    return quad(lambda x: x**order / (1 + np.exp(x - eta)), 0, top,
                limit=200)[0] / gamma(order + 1)


eta_bulk = brentq(lambda e: N_c * fermi_integral(0.5, e) - donors, -10, 0)
bulk_pressure = fermi_integral(1.5, eta_bulk)


def degenerate_vox(x):
    p = (N_c * (fermi_integral(1.5, eta_bulk + x) - bulk_pressure)
         - donors * x)
    return np.sqrt(2 * eps_si * q * kT * max(p, 0)) / c_ox


u_deg = brentq(lambda x: v_fb + kT * x + degenerate_vox(x) - v_high, 0.5, 30)
vox_deg = degenerate_vox(u_deg)
# The setback ratio counts only the loss of oxide voltage. Confinement also
# raises the subbands and lowers the barrier, which can reverse the change.
setback_nm = 0.3     # rough oxide-equivalent setback of the electron layer
vox_setback = vox_high * oxide_nm / (oxide_nm + setback_nm)
deg_ratio = float(leak_from_vox(vox_deg)) / i_h
setback_ratio = float(leak_from_vox(vox_setback)) / i_h
surface_density = donors * np.exp(
    np.interp(v_high, vg_table, psi_table) / kT)

# Logarithmic law for exchange with the channel only, with the energy window
# of the interface traps. In an oxide as thin as this one, exchange with the
# gate removes nearly all of the difference between the two frequencies.
border_density = 1e18     # rough, per cm3 per eV
decay_cm = 100 / (2 * kappa_unit * np.sqrt(barrier))
border_bias = (-f1 / df * border_density * decay_cm * np.log(f2 / f1)
               / trap_density)
i2_level = measured_current(f2, duty, top=v_high + 1e-3, charge=q_f2)
level_error = (i2_level - i2) / df
hole_mobility = 100.0     # rough, cm2/Vs
transit = (length_um * 1e-4 / 2)**2 / (hole_mobility * kT)
trap_escape = attempt_rate * np.exp(-wkb_exponent(vox_high)) * edge
field = vox_high / (oxide_nm * 1e-7) / 1e6


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def percent(x):
    return 100 * x / q_cp


show("Temperature", temperature, "K")
show("Oxide thickness", oxide_nm, "nm")
show("Gate width", width_um, "um")
show("Gate length", length_um, "um")
show("Well doping", donors, "cm^-3")
show("Interface trap density", trap_density, "cm^-2 eV^-1")
show("Capture coefficient", capture, "cm3/s")
show("Barrier", barrier, "eV")
show("Oxide mass", oxide_mass, "electron masses")
show("Attempt rate (rough)", attempt_rate, "1/s")
print(f"Gate levels: {v_low:.2f} and {v_high:.2f} V")
print(f"Flat band, threshold: {v_fb:.3f}, {v_t:.3f} V")
print(f"Frequencies: {f1/1e6:.1f} and {f2/1e6:.1f} MHz")
show("Each edge time", edge * 1e9, "ns")
print(f"Duty and its shift: {duty:.2f}, {duty_shift:.2f}")
print(f"Oxide voltage high, low: {vox_high:.3f}, {vox_low:.3f} V")
show("WKB exponent at high level", wkb_exponent(vox_high))
show("Leakage at high level", i_h * 1e9, "nA")
show("Leakage at low level", i_l * 1e9, "nA")
show("Mean leakage over voltage", i_mean * 1e9, "nA")
show("Emission time, estimate", t_em * 1e9, "ns")
print(f"Window kinetics, formula: {window:.4f}, {window_formula:.4f} eV")
show("True pumped charge", q_cp * 1e15, "fC/cycle")
show("True pumped electrons", q_cp / q, "per cycle")
show("True pumping current at 1 MHz", q_cp * f1 * 1e9, "nA")
print(f"Total currents, equal duty: {i1*1e9:.4f}, {i2*1e9:.4f} nA")
show("Total at 2 MHz, shifted duty", i2_shift * 1e9, "nA")
show("Recovered, equal duty", q_equal * 1e15, "fC/cycle")
print(f"Edge error: {edge_error*1e15:.4f} fC, {percent(edge_error):.2f} %")
show("Recovered, shifted duty", q_shift * 1e15, "fC/cycle")
print(f"Duty error: {duty_error*1e15:.4f} fC, {percent(duty_error):.2f} %")
print(f"Net error, shifted duty: {percent(q_shift-q_cp):.2f} %")
show("Duty match for 1 % error", duty_limit)
show("Fixed pulse width", pulse_width * 1e9, "ns")
show("Recovered, fixed width", q_fixed * 1e15, "fC/cycle")
show("Same from 1 and 1.5 MHz", q_fixed_mid * 1e15, "fC/cycle")
print(f"Fixed-width duty error: {percent(width_error):.1f} %")
show("Duty-sweep slope", slope * 1e9, "nA")
show("Recovered after correction", q_corrected * 1e15, "fC/cycle")
print(f"Window gain, half edges: {gain:.4f}, formula {gain_formula:.4f} eV")
show("Recovered, scaled edges", q_scaled * 1e15, "fC/cycle")
print(f"Scaled-edge bias: {percent(q_scaled-q_cp):.2f} %")
show("Boltzmann surface density / N_c", surface_density / N_c)
show("Leakage ratio with degeneracy", deg_ratio)
print(f"Leakage ratio, {setback_nm:.1f} nm setback, fixed barrier: {setback_ratio:.3f}")
show("Border density (rough)", border_density, "cm^-3 eV^-1")
print(f"Border-trap bias, no gate exchange: {100*border_bias:.2f} %")
print(f"Error from +1 mV high level at f2: {percent(level_error):.2f} %")
show("Channel transit time", transit * 1e9, "ns")
show("Trap-to-gate escape per edge", trap_escape)
show("Oxide field at high level", field, "MV/cm")
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Oxide thickness: 1.7 nm
Gate width: 10 um
Gate length: 1 um
Well doping: 5e+17 cm^-3
Interface trap density: 1e+11 cm^-2 eV^-1
Capture coefficient: 1e-08 cm3/s
Barrier: 3.1 eV
Oxide mass: 0.42 electron masses
Attempt rate (rough): 1e+13 1/s
Gate levels: -0.80 and 1.90 V
Flat band, threshold: 1.018, -0.090 V
Frequencies: 1.0 and 2.0 MHz
Each edge time: 10 ns
Duty and its shift: 0.50, 0.01
Oxide voltage high, low: 0.721, -0.742 V
WKB exponent at high level: 18.67
Leakage at high level: 11.39 nA
Leakage at low level: 0 nA
Mean leakage over voltage: 1.166 nA
Emission time, estimate: 4.106 ns
Window kinetics, formula: 0.7311, 0.7305 eV
True pumped charge: 1.171 fC/cycle
True pumped electrons: 7311 per cycle
True pumping current at 1 MHz: 1.171 nA
Total currents, equal duty: 6.7776, 7.8584 nA
Total at 2 MHz, shifted duty: 7.972 nA
Recovered, equal duty: 1.081 fC/cycle
Edge error: -0.0906 fC, -7.74 %
Recovered, shifted duty: 1.195 fC/cycle
Duty error: 0.1139 fC, 9.73 %
Net error, shifted duty: 1.99 %
Duty match for 1 % error: 0.001028
Fixed pulse width: 250 ns
Recovered, fixed width: 3.929 fC/cycle
Same from 1 and 1.5 MHz: 3.929 fC/cycle
Fixed-width duty error: 243.2 %
Duty-sweep slope: 11.39 nA
Recovered after correction: 1.171 fC/cycle
Window gain, half edges: 0.0334, formula 0.0358 eV
Recovered, scaled edges: 1.278 fC/cycle
Scaled-edge bias: 9.14 %
Boltzmann surface density / N_c: 9.048
Leakage ratio with degeneracy: 0.9262
Leakage ratio, 0.3 nm setback, fixed barrier: 0.705
Border density (rough): 1e+18 cm^-3 eV^-1
Border-trap bias, no gate exchange: -5.93 %
Error from +1 mV high level at f2: 1.38 %
Channel transit time: 0.967 ns
Trap-to-gate escape per edge: 0.0007783
Oxide field at high level: 4.239 MV/cm
all assertions hold
```
